# Capture number of point islands on a line: verification in Python

```python
"""Capture number of point islands on a line.

Result under test: the mean-field closure (all other islands smeared into a
uniform sink) gives sigma = 4 N; a periodic array gives sigma = 12 N; fixed
islands with gaps s give sigma = 12 N / (N^3 <s^3>).
N: islands per length; D: adatom diffusion constant; F: arrivals per length
and time; nbar: mean adatom density; sigma: (capture rate per island)/(D nbar);
xi: screening length. Reduced units N = 1, F/D = 1 are used in the sink tests;
lattice tests use the site spacing as length and hop rate per direction = 1.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.fft import dstn, idstn
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.stats import gamma

# ---- Mean-field sink equation, solved by finite differences ----
STEP, REACH = 0.002, 15.0


def sink_profile(inverse_xi2, source, wall):
    """Solve u'' - u/xi^2 + source = 0, u(0) = wall, u'(REACH) = 0."""
    size = int(round(REACH / STEP))
    bands = np.ones((3, size))
    bands[1] = -2.0 - inverse_xi2 * STEP**2
    bands[2, size - 2] = 2.0          # zero slope at the far end
    rhs = np.full(size, -source * STEP**2)
    rhs[0] -= wall
    return np.concatenate(([wall], solve_banded((1, 1), bands, rhs)))


def island_flux(u):
    """Flux from both sides, second-order one-sided slope."""
    return 2 * (-3 * u[0] + 4 * u[1] - u[2]) / (2 * STEP)


def closure_root(adatom_loss_ratio):
    """Self-consistent sigma/N when 2 nbar/N = adatom_loss_ratio."""
    def mismatch(sigma):
        u = sink_profile(sigma * (1 + adatom_loss_ratio), 1.0, 0.0)
        return island_flux(u) / u[-1] - sigma
    return brentq(mismatch, 1.0, 12.0, xtol=1e-10)


sigma_mf = closure_root(0.0)
assert abs(sigma_mf - 4) < 1e-3
assert abs(closure_root(0.3) - 4 * 1.3) < 1e-3
profile = sink_profile(4.0, 1.0, 0.0)
assert abs(island_flux(profile) - 1) < 1e-4       # flux per island is F/N
assert abs(profile[-1] - 0.25) < 1e-6             # nbar = F/(4 D N^2)
position = STEP * np.arange(profile.size)
assert np.max(abs(profile - 0.25 * (1 - np.exp(-2 * position)))) < 1e-5
chance = sink_profile(4.0, 0.0, 1.0)              # capture probability
zone = 2 * STEP * (chance.sum() - 0.5 * (chance[0] + chance[-1]))
assert abs(zone - 1) < 1e-4                       # zone length is 1/N


# ---- Explicit traps on a lattice ----
def trap_sigma(gaps):
    """sigma/N from the steady lattice diffusion problem among fixed traps."""
    gaps = np.sort(gaps)              # longest gap last: last site is no trap
    total = int(gaps.sum())
    bands = -np.ones((3, total - 1))
    bands[1] = 2.0
    rhs = np.ones(total - 1)
    trap = np.cumsum(gaps)[:-1] - 1
    bands[1, trap] = 1.0
    bands[0, trap + 1] = 0.0
    bands[2, trap - 1] = 0.0
    rhs[trap] = 0.0
    nbar = solve_banded((1, 1), bands, rhs).sum() / total
    density = gaps.size / total
    return 1 / (density**2 * nbar)


def moment3(gaps):
    """N^3 <s^3>."""
    gaps = np.asarray(gaps, dtype=float)
    return np.mean(gaps**3) / np.mean(gaps)**3


def to_sites(gaps, mean_sites=200):
    scaled = gaps * mean_sites / np.mean(gaps)
    return np.maximum(np.rint(scaled), 1).astype(int)


quantile = (np.arange(3000) + 0.5) / 3000
gaps_equal = np.full(500, 200)
gaps_random = to_sites(gamma.ppf(quantile, 1))
gaps_gamma2 = to_sites(gamma.ppf(quantile, 2))
sigma_equal, sigma_random, sigma_gamma2 = [
    trap_sigma(g) for g in (gaps_equal, gaps_random, gaps_gamma2)]
for gaps, value in ((gaps_equal, sigma_equal), (gaps_random, sigma_random),
                    (gaps_gamma2, sigma_gamma2)):
    assert abs(value * moment3(gaps) / 12 - 1) < 1e-3
# 2 percent: finite sampling of the long-gap tail
assert abs(sigma_equal / 12 - 1) < 1e-3
assert abs(sigma_random / 2 - 1) < 0.02
assert abs(sigma_gamma2 / 4 - 1) < 0.02


# ---- Nucleation: two adatoms meet inside one gap ----
def meeting(sites):
    """Total meeting rate (F = hop rate = 1) and weights of meeting sites.

    A source odd under exchange makes the pair density vanish when the two
    walkers coincide, which is the absorbing condition for a meeting.
    """
    i = np.arange(1, sites)
    single = i * (sites - i) / 2.0
    source = np.sign(i[None, :] - i[:, None]) * (
        single[None, :] + single[:, None])
    mode = 2 - 2 * np.cos(np.pi * i / sites)
    pair = idstn(dstn(source, type=1) / (mode[:, None] + mode[None, :]),
                 type=1)
    adjacent = np.diag(pair, 1)
    weight = np.zeros(sites - 1)
    weight[:-1] += adjacent
    weight[1:] += adjacent
    return weight.sum(), weight / weight.sum()


rate_200, _ = meeting(200)
rate_400, weight_400 = meeting(400)
rate_exponent = np.log2(rate_400 / rate_200)
assert abs(rate_exponent - 4) < 0.05   # lattice correction of order 1/sites
rate_constant = rate_400 / 400**4


def grow(exposure, start, count, rng):
    """Split gaps at rate s^4 per unit exposure, at the meeting sites."""
    gaps, left = np.full(count, start), np.full(count, exposure)
    finished = []
    while gaps.size:
        wait = rng.exponential(size=gaps.size) / gaps**4
        survive = wait >= left
        finished.append(gaps[survive])
        gaps, left = gaps[~survive], (left - wait)[~survive]
        u = rng.choice(np.arange(1, 400), size=gaps.size, p=weight_400)
        u = (u + rng.uniform(-0.5, 0.5, gaps.size)) / 400
        gaps = np.concatenate((gaps * u, gaps * (1 - u)))
        left = np.concatenate((left, left))
    return np.concatenate(finished)


# ---- Example: rough values for Cu adatoms in Pd(110) channels ----
temperature = 260.0        # K
barrier_along = 0.50       # eV
barrier_across = 0.75      # eV
chain_bond = 0.30          # eV
attempt = 1e13             # 1/s
site = 0.275               # nm
flux = 3e-4                # monolayers per second
coverage = 0.10
spacing = 20.0             # nm

kt = k_boltzmann * temperature / e_charge
hop = attempt * np.exp(-barrier_along / kt)
hop_across = attempt * np.exp(-barrier_across / kt)
diffusion = hop * site**2
density = 1 / spacing
sigma = 4 * density
xi = 1 / (2 * density)
lifetime = 1 / (diffusion * sigma * density)
adatoms = flux * lifetime                       # per site
adatoms_periodic = flux / (diffusion * 12 * density**2)
density_site = density * site                   # islands per site

# Adatom-adatom loss restored: F = 4 hop n (N + 2 n)^2 per site
adatoms_loss = brentq(
    lambda n: 4 * hop * n * (density_site + 2 * n)**2 - flux, 0, adatoms)
loss_ratio = 2 * adatoms_loss / density_site
sigma_loss = closure_root(loss_ratio)
assert abs(sigma_loss / (4 * (1 + loss_ratio)) - 1) < 1e-3

# Grown arrangement for the same flux, temperature and coverage
rng = np.random.default_rng(7)
exposure = rate_constant * coverage * flux / hop
start = 30 * exposure**-0.25
grown = grow(exposure, start, 4000, rng)
grown_later = grow(16 * exposure, start, 2000, rng)
density_growth = grown.mean() / grown_later.mean()
assert abs(density_growth - 2) < 0.04           # starting gap forgotten
sigma_grown = 12 / moment3(grown)
sigma_grown_later = 12 / moment3(grown_later)
assert abs(sigma_grown / sigma_grown_later - 1) < 0.03  # sampling noise
assert 4 < sigma_grown < 12
sample = to_sites(rng.choice(grown, 3000, replace=False))
assert abs(trap_sigma(sample) * moment3(sample) / 12 - 1) < 1e-3

across_chance = 2 * hop_across * lifetime
edge_ratio = np.exp(-chain_bond / kt) / adatoms
arrivals = flux * spacing / site
dimer_ratio = 2 * hop * np.exp(-chain_bond / kt) / arrivals

print("TESTS IN REDUCED UNITS")
print(f"sigma/N, mean-field root search: {sigma_mf:.4f}")
print(f"capture-zone length times N: {zone:.4f}")
print(f"sigma/N, equal gaps, lattice: {sigma_equal:.3f}")
print(f"sigma/N, random islands, lattice: {sigma_random:.3f}")
print(f"sigma/N, gamma gaps of shape 2, lattice: {sigma_gamma2:.3f}")
print(f"meeting-rate exponent in gap length: {rate_exponent:.3f}")
print(f"density ratio for 16 times the exposure: {density_growth:.3f}")
print(f"N^3<s^3>, grown arrangement: {moment3(grown):.2f}")
print(f"sigma/N, grown arrangement: {sigma_grown:.1f}")
print("EXAMPLE INPUTS (material values rough)")
print(f"temperature: {temperature:.0f} K")
print(f"in-channel barrier: {barrier_along:.2f} eV")
print(f"cross-channel barrier: {barrier_across:.2f} eV")
print(f"chain bond: {chain_bond:.2f} eV")
print(f"attempt rate: {attempt:.0e} 1/s")
print(f"site spacing: {site:.3f} nm")
print(f"deposition rate: {flux:.1e} monolayer/s")
print(f"coverage: {coverage:.2f}")
print(f"mean island spacing: {spacing:.1f} nm")
print("EXAMPLE RESULTS")
print(f"thermal energy: {kt:.5f} eV")
print(f"hop rate per direction: {hop:.3e} 1/s")
print(f"diffusion constant: {diffusion:.1f} nm^2/s")
print(f"island density N: {density:.4f} 1/nm")
print(f"screening length: {xi:.2f} nm")
print(f"sigma, mean field: {sigma:.3f} 1/nm = {sigma / 10:.4f} 1/angstrom")
print(f"sigma, periodic: {12 * density:.3f} 1/nm"
      f" = {12 * density / 10:.4f} 1/angstrom")
print(f"adatom lifetime, mean field: {lifetime:.3f} s")
print(f"adatoms per site, mean field: {adatoms:.3e}")
print(f"adatoms per site, periodic: {adatoms_periodic:.3e}")
print(f"arrivals per island: {arrivals:.4f} 1/s")
print(f"spacing from nucleation model: {grown.mean() * site:.1f} nm")
print("NEGLECTED EFFECTS")
print(f"sigma rise from adatom-adatom loss, mean field: "
      f"{100 * (sigma_loss / sigma_mf - 1):.1f} %")
print(f"cross-channel hops per adatom lifetime: {across_chance:.3f}")
print(f"edge equilibrium density / mean density: {edge_ratio:.4f}")
print(f"gross dimer break-up rate / arrival rate: {dimer_ratio:.2f}")
print(f"sigma rise from finite island length, mean field: "
      f"{100 * (1 / (1 - coverage) - 1):.1f} %")
print(f"adatom lifetime / deposition time: "
      f"{lifetime * flux / coverage:.2e}")
print("OK")
```

Printed output:

```
TESTS IN REDUCED UNITS
sigma/N, mean-field root search: 4.0000
capture-zone length times N: 1.0000
sigma/N, equal gaps, lattice: 12.000
sigma/N, random islands, lattice: 2.012
sigma/N, gamma gaps of shape 2, lattice: 4.010
meeting-rate exponent in gap length: 4.008
density ratio for 16 times the exposure: 1.999
N^3<s^3>, grown arrangement: 1.64
sigma/N, grown arrangement: 7.3
EXAMPLE INPUTS (material values rough)
temperature: 260 K
in-channel barrier: 0.50 eV
cross-channel barrier: 0.75 eV
chain bond: 0.30 eV
attempt rate: 1e+13 1/s
site spacing: 0.275 nm
deposition rate: 3.0e-04 monolayer/s
coverage: 0.10
mean island spacing: 20.0 nm
EXAMPLE RESULTS
thermal energy: 0.02241 eV
hop rate per direction: 2.033e+03 1/s
diffusion constant: 153.7 nm^2/s
island density N: 0.0500 1/nm
screening length: 10.00 nm
sigma, mean field: 0.200 1/nm = 0.0200 1/angstrom
sigma, periodic: 0.600 1/nm = 0.0600 1/angstrom
adatom lifetime, mean field: 0.650 s
adatoms per site, mean field: 1.951e-04
adatoms per site, periodic: 6.505e-05
arrivals per island: 0.0218 1/s
spacing from nucleation model: 31.6 nm
NEGLECTED EFFECTS
sigma rise from adatom-adatom loss, mean field: 2.7 %
cross-channel hops per adatom lifetime: 0.038
edge equilibrium density / mean density: 0.0078
gross dimer break-up rate / arrival rate: 0.29
sigma rise from finite island length, mean field: 11.1 %
adatom lifetime / deposition time: 1.95e-03
OK
```
